**Equilibrium splitting of Sb4 and the effect of cracker pressure**

For Sb4 ⇌ 2 Sb2 at total pressure p, the program tests α = sqrt(K/(K+4p)), where α is the fraction of Sb4 that has split and K = p2²/p4 is formed from the partial pressures. It asserts agreement with a constant-pressure ensemble sum over all numbers of split molecules, including the slope and both pressure limits. Quantum-level sums check the molecular formulas for K and for the monomer constant K1 = p1²/p2. Further assertions cover the partial pressures, effusive flux, beam composition, best pressure for dimers and wall-hit estimates. With rough molecular inputs at 1200 K, K is about 0.12 Torr, and α rises from 0.17 at 1 Torr to 0.87 at 0.01 Torr. Including monomers, the dimer share of atoms in the gas peaks at about 92% near 0.002 Torr. The output also shows the larger exit hole and fewer wall hits that accompany low pressure at fixed atom flow.

## Program and output

```python
"""
Result under test: for Sb4 <-> 2 Sb2 at total pressure p, the degree of
dissociation is alpha = sqrt(K/(K+4p)), where K = p2^2/p4.
p1, p2, p4: partial pressures of Sb, Sb2, Sb4; K1 = p1^2/p2.
alpha: fraction of original Sb4 that has split. Lower p raises alpha.
Molecular inputs are rough typical values. Partition functions are
evaluated in atomic units; pressures are reported in Torr.
"""
from itertools import permutations
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

HARTREE = sc.physical_constants["atomic unit of energy"][0]
BOHR = sc.physical_constants["atomic unit of length"][0]
EV = sc.e / HARTREE
ANG = sc.angstrom / BOHR
AU_TO_TORR = HARTREE / BOHR**3 / sc.torr

mass_u = 121.76
mass = mass_u * sc.atomic_mass / sc.m_e
bond2, bond4 = 2.3, 2.9                       # angstrom
quanta2 = np.array([0.033])                   # eV
quanta4 = np.array([0.030] + [0.017] * 2 + [0.022] * 3)
D42, D21 = 2.7, 3.1                           # eV
T0 = 1200.0                                   # K
inertia2 = mass * (bond2 * ANG)**2 / 2
inertia4 = mass * (bond4 * ANG)**2


def translation(m, t):
    return (m * t / (2 * np.pi))**1.5


def vibration(quanta, t):
    return np.prod(1 / (1 - np.exp(-quanta * EV / t)))


def densities(T, soft=1.0):
    """Partition functions per volume, each from its own ground level."""
    t = sc.k * T / HARTREE
    z1 = 4 * translation(mass, t)
    z2 = translation(2 * mass, t) * t * inertia2 * vibration(quanta2, t)
    rot4 = np.sqrt(np.pi) * (2 * inertia4 * t)**1.5 / 12
    z4 = translation(4 * mass, t) * rot4 * vibration(soft * quanta4, t)
    return t, z1, z2, z4


def K_tetramer(T, D=D42, soft=1.0):
    t, _, z2, z4 = densities(T, soft)
    return t * z2**2 / z4 * np.exp(-D * EV / t) * AU_TO_TORR


def K_dimer(T):
    t, z1, z2, _ = densities(T)
    return t * z1**2 / z2 * np.exp(-D21 * EV / t) * AU_TO_TORR


def alpha_formula(K, p):
    return np.sqrt(K / (K + 4 * p))


K = K_tetramer(T0)
K1 = K_dimer(T0)
pressures = [1.0, 0.1, 0.01, 0.001]           # Torr

# Constant-pressure ensemble: sum over every number of split molecules.
N = 20000
split = np.arange(N + 1)
log_count = (gammaln(N + split + 1) - gammaln(N - split + 1)
             - gammaln(2 * split + 1))


def alpha_ensemble(K_over_p):
    logw = log_count + split * np.log(K_over_p)
    w = np.exp(logw - logw.max())
    return np.sum(w * split) / np.sum(w) / N


ensemble_error = 0.0
for p in pressures:
    a = alpha_formula(K, p)
    ensemble_error = max(ensemble_error, abs(alpha_ensemble(K / p) - a))
    h = 0.01
    slope = (np.log(alpha_ensemble(K / (p * np.exp(h))))
             - np.log(alpha_ensemble(K / (p * np.exp(-h))))) / (2 * h)
    assert abs(slope + (1 - a**2) / 2) < 1e-3
assert ensemble_error < 2e-4                  # finite molecule number
assert abs((1 - alpha_ensemble(1000.0)) / 0.002 - 1) < 0.01
assert abs(alpha_ensemble(0.001) / (0.5 * np.sqrt(0.001)) - 1) < 0.01

# Molecular partition functions from explicit quantum-level sums.
t0 = sc.k * T0 / HARTREE


def translation_sum(m):
    length = 20.0
    n = np.arange(1, 12001)
    levels = np.pi**2 * n**2 / (2 * m * length**2)
    # One half removes the wall contribution of the finite box.
    return ((np.exp(-levels / t0).sum() + 0.5) / length)**3


def vibration_sum(quanta):
    n = np.arange(3000)
    return np.prod([np.exp(-n * q * EV / t0).sum() for q in quanta])


vertices = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
rotations = sum(
    np.linalg.det(vertices.T @ vertices[list(order)] / 4) > 0
    for order in permutations(range(4)))
assert rotations == 12
xyz = vertices * bond4 * ANG / (2 * np.sqrt(2))
tensor = mass * (np.sum(xyz**2) * np.eye(3) - xyz.T @ xyz)
assert np.allclose(tensor, inertia4 * np.eye(3), rtol=1e-10, atol=1e-5)
J = np.arange(8000)
Jeven = J[::2]
rot2_sum = np.sum((2 * Jeven + 1)
                  * np.exp(-Jeven * (Jeven + 1) / (2 * inertia2 * t0)))
rot4_sum = np.sum((2 * J + 1.0)**2
                  * np.exp(-J * (J + 1) / (2 * tensor[0, 0] * t0)))
rot4_sum /= rotations
z1_sum = 4 * translation_sum(mass)
z2_sum = translation_sum(2 * mass) * rot2_sum * vibration_sum(quanta2)
z4_sum = translation_sum(4 * mass) * rot4_sum * vibration_sum(quanta4)
K_sum = t0 * z2_sum**2 / z4_sum * np.exp(-D42 * EV / t0) * AU_TO_TORR
K1_sum = t0 * z1_sum**2 / z2_sum * np.exp(-D21 * EV / t0) * AU_TO_TORR
assert abs(K_sum / K - 1) < 3e-4              # classical rotation
assert abs(K1_sum / K1 - 1) < 3e-4


def dimer_pressure(p, monomer_constant=0.0):
    """Solve the total-pressure balance for p2."""
    def balance(x):
        return np.sqrt(monomer_constant * x) + x + x**2 / K - p
    return brentq(balance, 0.0, p, xtol=1e-18, rtol=1e-13)


for p in pressures:
    a = alpha_formula(K, p)
    p2 = dimer_pressure(p)
    assert abs(p2 / (2 * a * p / (1 + a)) - 1) < 1e-9
    h = 1e-4
    slope = np.log(dimer_pressure(p * np.exp(h))
                   / dimer_pressure(p * np.exp(-h))) / (2 * h)
    assert abs(slope - (1 + a) / 2) < 1e-6

# Effusive flux from the velocity distribution, and beam composition.
kT = sc.k * T0
atom_kg = mass_u * sc.atomic_mass


def flux(p_torr, m):
    return p_torr * sc.torr / np.sqrt(2 * np.pi * m * kT)


def flux_quadrature(p_torr, m):
    speed = np.sqrt(kT / m)
    density = p_torr * sc.torr / kT
    integral = quad(lambda v: v * np.exp(-m * v**2 / (2 * kT))
                    / (speed * np.sqrt(2 * np.pi)), 0, 12 * speed)[0]
    return density * integral


def beam_share(a):
    return np.sqrt(2) * a / (np.sqrt(2) * a + 1 - a)


for p in pressures:
    p2 = dimer_pressure(p)
    p4 = p - p2
    f2 = flux_quadrature(p2, 2 * atom_kg)
    f4 = flux_quadrature(p4, 4 * atom_kg)
    assert abs(f2 / flux(p2, 2 * atom_kg) - 1) < 1e-7
    share = 2 * f2 / (2 * f2 + 4 * f4)
    assert abs(share - beam_share(alpha_formula(K, p))) < 1e-7


# Include monomers and find the best pressure numerically.
def atom_shares(p):
    p2 = dimer_pressure(p, K1)
    atoms = np.array([np.sqrt(K1 * p2), 2 * p2, 4 * p2**2 / K])
    return atoms / atoms.sum()


search = minimize_scalar(lambda y: -atom_shares(np.exp(y))[1],
                         bounds=(np.log(K * 1e-6), np.log(K * 100)),
                         method="bounded", options={"xatol": 1e-9})
p_best = np.exp(search.x)
p2_best = K**(2 / 3) * K1**(1 / 3) / 4
assert abs(dimer_pressure(p_best, K1) / p2_best - 1) < 1e-3
shares_best = atom_shares(p_best)
share_closed = 1 / (1 + np.sqrt(K1 / p2_best) / 2 + 2 * p2_best / K)
assert abs(shares_best[1] - share_closed) < 1e-7

# Fixed atom flow: exit size, wall contacts and incomplete splitting.
atom_flow = 4e17                              # atoms/s
bore, tube_length = 0.020, 0.100              # m
diameter = 6.0                                # angstrom, rough
react_probability = 0.1                       # illustrative
distance = 0.20                               # m
wall_area = np.pi * bore * tube_length
flow_rows = []
for p in pressures:
    p2 = dimer_pressure(p)
    atoms_flux = (2 * flux(p2, 2 * atom_kg)
                  + 4 * flux(p - p2, 4 * atom_kg))
    hole_area = atom_flow / atoms_flux
    hole = np.sqrt(4 * hole_area / np.pi)
    hits = wall_area / hole_area
    free_path = kT / (np.sqrt(2) * np.pi
                      * (diameter * sc.angstrom)**2 * p * sc.torr)
    unsplit = 1 / (1 + react_probability * hits)
    escape = hole_area / (hole_area + wall_area)
    n = np.arange(int(40 / escape) + 1)
    escape_after_n = escape * (1 - escape)**n
    assert abs(np.sum(n * escape_after_n) / hits - 1) < 1e-8
    survival_sum = np.sum(escape_after_n * (1 - react_probability)**n)
    assert abs(survival_sum / unsplit - 1) < 1e-8
    flow_rows.append((p, hole * 1e3, free_path * 1e3, hits, unsplit))
cosine_total = quad(lambda q: 2 * np.sin(q) * np.cos(q), 0, np.pi / 2)[0]
assert abs(cosine_total - 1) < 1e-10
axis_flux = atom_flow / (np.pi * distance**2) * 1e-4
excluded = (2 * np.pi / 3 * (diameter * sc.angstrom)**3
            * pressures[0] * sc.torr / kT)

print(f"Rough Sb2, Sb4 bond lengths: {bond2:.1f}, {bond4:.1f} angstrom")
print(f"Rough Sb2 vibrational quantum: {quanta2[0]:.3f} eV")
print("Rough Sb4 quanta (1,2,3-fold): "
      f"{quanta4[0]:.3f}, {quanta4[1]:.3f}, {quanta4[3]:.3f} eV")
print(f"Rough D(Sb4->2Sb2), D(Sb2->2Sb): {D42:.1f}, {D21:.1f} eV")
print(f"Sb atomic mass: {mass_u:.2f} u")
print(f"Temperature: {T0:.0f} K; kT: {kT / sc.e:.4f} eV")
print(f"K: {K:.4f} Torr = {K * sc.torr:.2f} Pa")
print(f"K1: {K1:.3e} Torr")
print(f"Largest ensemble-formula difference in alpha: {ensemble_error:.1e}")
print("Two-species equilibrium:")
print("p/Torr   alpha    p2/Torr    p4/Torr    beam atom share in Sb2")
for p in pressures:
    a = alpha_formula(K, p)
    p2 = dimer_pressure(p)
    print(f"{p:6.3f}  {a:.4f}  {p2:.3e}  {p - p2:.3e}  {beam_share(a):.4f}")
print("Temperature effect at 0.01 Torr:")
for T in [1100.0, 1200.0, 1300.0]:
    kk = K_tetramer(T)
    print(f"T {T:.0f} K: K {kk:.4f} Torr, alpha {alpha_formula(kk, 0.01):.4f}")
print("With monomers, atom shares in Sb, Sb2, Sb4:")
for p in pressures:
    s = atom_shares(p)
    print(f"p {p:.3f} Torr: {s[0]:.4f}, {s[1]:.4f}, {s[2]:.4f}")
print(f"Best total pressure for dimers: {p_best:.3e} Torr")
print(f"Dimer pressure there: {p2_best:.3e} Torr")
print("Best atom shares in Sb, Sb2, Sb4: "
      f"{shares_best[0]:.4f}, {shares_best[1]:.4f}, {shares_best[2]:.4f}")
print("Sensitivity at 0.01 Torr:")
for D in [D42 - 0.1, D42 + 0.1]:
    kk = K_tetramer(T0, D)
    print(f"D {D:.1f} eV: K {kk:.4f} Torr, alpha {alpha_formula(kk, 0.01):.4f}")
kk = K_tetramer(T0, soft=0.95)
print(f"Sb4 quanta 5% lower: K {kk:.4f} Torr, "
      f"alpha {alpha_formula(kk, 0.01):.4f}")
print(f"Atom flow: {atom_flow:.1e} atoms/s")
print(f"On-axis atom flux at {distance * 100:.0f} cm: {axis_flux:.2e} /cm2/s")
print(f"Tube bore, length: {bore * 1e3:.0f}, {tube_length * 1e3:.0f} mm")
print(f"Rough collision diameter: {diameter:.1f} angstrom")
print(f"Illustrative splitting probability per hit: {react_probability:.2f}")
print("Fixed atom flow, effusive estimate, uniform gas, no recombination:")
print("p/Torr  hole/mm  free path/mm  wall hits  unsplit fraction")
for p, hole, path, hits, unsplit in flow_rows:
    print(f"{p:6.3f}  {hole:7.3f}  {path:9.3f}  {hits:9.1f}  {unsplit:.4f}")
print(f"Excluded-volume correction at 1 Torr: {excluded:.1e}")
print("verified")
```

Running it gives:

```
Rough Sb2, Sb4 bond lengths: 2.3, 2.9 angstrom
Rough Sb2 vibrational quantum: 0.033 eV
Rough Sb4 quanta (1,2,3-fold): 0.030, 0.017, 0.022 eV
Rough D(Sb4->2Sb2), D(Sb2->2Sb): 2.7, 3.1 eV
Sb atomic mass: 121.76 u
Temperature: 1200 K; kT: 0.1034 eV
K: 0.1227 Torr = 16.36 Pa
K1: 2.420e-05 Torr
Largest ensemble-formula difference in alpha: 6.2e-06
Two-species equilibrium:
p/Torr   alpha    p2/Torr    p4/Torr    beam atom share in Sb2
 1.000  0.1725  2.943e-01  7.057e-01  0.2277
 0.100  0.4846  6.528e-02  3.472e-02  0.5707
 0.010  0.8684  9.296e-03  7.041e-04  0.9032
 0.001  0.9841  9.920e-04  8.018e-06  0.9887
Temperature effect at 0.01 Torr:
T 1100 K: K 0.0121 Torr, alpha 0.4824
T 1200 K: K 0.1227 Torr, alpha 0.8684
T 1300 K: K 0.8642 Torr, alpha 0.9776
With monomers, atom shares in Sb, Sb2, Sb4:
p 1.000 Torr: 0.0008, 0.1726, 0.8266
p 0.100 Torr: 0.0047, 0.4846, 0.5107
p 0.010 Torr: 0.0223, 0.8540, 0.1237
p 0.001 Torr: 0.0768, 0.9106, 0.0126
Best total pressure for dimers: 2.020e-03 Torr
Dimer pressure there: 1.786e-03 Torr
Best atom shares in Sb, Sb2, Sb4: 0.0535, 0.9197, 0.0268
Sensitivity at 0.01 Torr:
D 2.6 eV: K 0.3228 Torr, alpha 0.9433
D 2.8 eV: K 0.0467 Torr, alpha 0.7338
Sb4 quanta 5% lower: K 0.0930 Torr, alpha 0.8362
Atom flow: 4.0e+17 atoms/s
On-axis atom flux at 20 cm: 3.18e+14 /cm2/s
Tube bore, length: 20, 100 mm
Rough collision diameter: 6.0 angstrom
Illustrative splitting probability per hit: 0.10
Fixed atom flow, effusive estimate, uniform gas, no recombination:
p/Torr  hole/mm  free path/mm  wall hits  unsplit fraction
 1.000    0.551      0.078    26381.9  0.0004
 0.100    1.851      0.777     2335.0  0.0043
 0.010    6.171      7.770      210.1  0.0454
 0.001   19.763     77.695       20.5  0.3281
Excluded-volume correction at 1 Torr: 3.6e-06
verified
```
